**Regularized recovery of a relaxation-time distribution from noisy permittivity**

The program recovers a nonnegative distribution $g(\ln\tau)$ by minimizing $\chi^2+\lambda\int(g'')^2d\ln\tau$ with an active-set solver. Here $\lambda$ is the regularization strength, $s$ the noise relative to the permittivity scale, $\rho$ the number of frequencies per unit $\ln\omega$, and $D$ the peak separation in $\ln\tau$. It asserts that the kernel and Cole–Cole formulas agree with direct sums, that the noise formula agrees with the matrix covariance within 10% at $\lambda=10^2$, and that the solver agrees with an independent one. It also asserts that the filter formula predicts the linear merging threshold within 0.1 decade of $\lambda$ for two separations. For $D=3.507$ the output gives $\log_{10}\lambda^*=5.645$ from the formula and 5.651 from the matrix. Over eight noise draws, two true peaks appear as 7.75 peaks on average at $\lambda=10^{-4}$ and as one at $10^6$. The misfit rule selects $\lambda=10^2$ and finds two peaks in every draw. Conduction, drift, contact resistance and gain error, added together at the stated rough sizes, leave the peak count unchanged in the draw examined.

## Numerical verification

```python
"""
Result under test: a nonnegative distribution g(ln tau) is recovered from noisy
complex permittivity by minimizing
    chi2 + lam * integral (g'')^2 d(ln tau),   g >= 0, eps_inf >= 0.
Small lam lets noise split peaks; large lam merges them. For the linear problem
two equal peaks merge at the largest lam for which the midpoint curvature of the
filtered g vanishes, with
    filter(k) = K2 / (K2 + lam s^2 k^4 / rho),  K2 = pi^2 cosh(pi k)/sinh(pi k)^2.
Symbols: eps = eps' - i eps''; SCALE = permittivity scale E; s = noise / E;
rho = frequencies per unit ln(omega); k = variable conjugate to ln tau;
alpha = Cole-Cole exponent; D = peak separation in ln tau.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import brentq, nnls
from scipy.signal import find_peaks

SCALE, NOISE, EPS_INF = 1.0e4, 20.0, 300.0
s = NOISE / SCALE
TAU_FAST, TAU_SLOW, ALPHA, ALPHA_BROAD = 3e-4, 1e-2, 0.8, 0.6
freq = np.logspace(-2, 6, 81)
omega = 2 * np.pi * freq
rho = 1 / np.log(omega[1] / omega[0])
tau = np.logspace(-8, 2, 101)
y = np.log(tau)
h = y[1] - y[0]
M, N = len(y), 2 * len(freq)
center = 0.5 * np.log(TAU_FAST * TAU_SLOW)
separation = np.log(TAU_SLOW / TAU_FAST)


def cole_cole(w, t, a):
    return 1 / (1 + (1j * w * t) ** a)


def cc_density(u, a):
    return np.sin(np.pi * a) / (2 * np.pi * (np.cosh(a * u) + np.cos(np.pi * a)))


def cc_transform(k, a):
    return np.sinh(np.pi * k) / (a * np.sinh(np.pi * k / a))


def kernel_power(k):
    return np.pi**2 * np.cosh(np.pi * k) / np.sinh(np.pi * k) ** 2


def to_vector(eps):
    """Permittivity in units of SCALE -> real data vector in units of noise."""
    return np.r_[eps.real, -eps.imag] / s


def pair(D, w=omega, factor=1.0):
    """Two equal Cole-Cole peaks of total strength 1, plus eps_inf."""
    t1, t2 = np.exp(center - D / 2) * factor, np.exp(center + D / 2) * factor
    return (EPS_INF / SCALE + 0.5 * cole_cole(w, t1, ALPHA)
            + 0.5 * cole_cole(w, t2, ALPHA))


# ---------- discretized problem ----------
debye = 1 / (1 + 1j * omega[:, None] * tau[None, :])
A = np.zeros((N, M + 1))
A[:, :M] = h * np.vstack([debye.real, -debye.imag]) / s
A[:len(freq), M] = 1 / s
L = np.zeros((M, M + 1))
L[:, :M] = (np.eye(M, k=1) - 2 * np.eye(M) + np.eye(M, k=-1)) / h**1.5
AtA, LtL = A.T @ A, L.T @ L


def solve_nonneg(H, c, start=None):
    """Active-set minimum of x.H.x/2 - c.x over x >= 0."""
    n = len(c)
    x = np.zeros(n) if start is None else start.copy()
    passive = x > 0
    tol = 1e-12 * np.abs(c).max()
    for _ in range(50 * n):
        while passive.any():
            idx = np.flatnonzero(passive)
            z = np.zeros(n)
            factor = cho_factor(H[np.ix_(idx, idx)], check_finite=False)
            z[idx] = cho_solve(factor, c[idx], check_finite=False)
            low = idx[z[idx] <= 0]
            if low.size == 0:
                x = z
                break
            ratio = x[low] / (x[low] - z[low] + 1e-300)
            first = np.argmin(ratio)
            x = np.maximum(x + ratio[first] * (z - x), 0)
            passive[low[first]] = False
            x[~passive] = 0
        w = np.where(passive, -np.inf, c - H @ x)
        j = np.argmax(w)
        if w[j] <= tol:
            return x
        passive[j] = True
    raise RuntimeError("active set did not converge")


def invert(d, lam, start=None):
    return solve_nonneg(AtA + lam * LtL, A.T @ d, start)


lams = 10.0 ** np.arange(-4, 8)


def scan(d):
    """Solutions for all lams, computed from smooth to rough."""
    out, x = [], None
    for lam in lams[::-1]:
        x = invert(d, lam, x)
        out.append(x)
    xs = np.array(out[::-1])
    return xs, np.sum((xs @ A.T - d) ** 2, axis=1)


def select(chi2):
    return np.flatnonzero(chi2 <= chi2[0] + np.sqrt(2 * N)).max()


def peaks(g):
    found, info = find_peaks(np.r_[0, g, 0], prominence=0.1 * g.max())
    return found - 1, info["prominences"]


def two_peak_summary(g):
    """Times (s) and strengths of the two most prominent peaks."""
    p, prom = peaks(g)
    if len(p) < 2:
        return np.full(4, np.nan)
    a, b = np.sort(p[np.argsort(prom)[-2:]])
    cut = a + np.argmin(g[a:b + 1])
    times = []
    for j in (a, b):
        j = min(max(j, 1), M - 2)
        bend = g[j - 1] - 2 * g[j] + g[j + 1]
        shift = 0.5 * (g[j - 1] - g[j + 1]) / bend if bend < 0 else 0.0
        times.append(np.exp(y[j] + h * shift))
    low = g[:cut].sum() + 0.5 * g[cut]
    return np.array([*times, SCALE * h * low, SCALE * h * (g.sum() - low)])


# ---------- tests of the analytic ingredients by direct summation ----------
du = 0.01
u = np.arange(-6000, 6001) * du
for k in (0.7, 1.9):
    loss = np.sum(0.5 / np.cosh(u) * np.cos(k * u)) * du
    storage = np.sum(0.5 / np.cosh(u) ** 2 * np.cos(k * u)) * du / k
    assert abs((loss**2 + storage**2) / kernel_power(k) - 1) < 1e-8
    direct = np.sum(cc_density(u, ALPHA) * np.cos(k * u)) * du
    assert abs(direct / cc_transform(k, ALPHA) - 1) < 1e-8
for a in (ALPHA, ALPHA_BROAD):
    for w in (0.2, 3.0):
        direct = np.sum(cc_density(u, a) / (1 + 1j * w * np.exp(u))) * du
        assert abs(direct - cole_cole(w, 1.0, a)) < 1e-8

# ---------- noise amplification: integral formula against covariance ----------
ks = np.arange(5e-4, 14, 1e-3)
K2 = kernel_power(ks)


def lowpass(lam):
    return K2 / (K2 + lam * s**2 * ks**4 / rho)


def noise_formula(lam):
    return np.sqrt(np.sum(lowpass(lam) ** 2 * s**2 / (rho * K2)) * 1e-3 / np.pi)


def noise_matrix(lam):
    gain = np.linalg.solve(AtA + lam * LtL, A.T)
    return np.linalg.norm(gain[np.argmin(abs(y - center))])


noise_a, noise_b = noise_formula(1e2), noise_matrix(1e2)
# tolerance: second differences and finite band versus the continuum
assert abs(noise_a / noise_b - 1) < 0.10

# ---------- merging threshold: filter formula against matrix solution ----------


def formula_merge(D):
    def curvature(loglam):
        return -np.sum(ks**2 * lowpass(10**loglam) * cc_transform(ks, ALPHA)
                       * np.cos(ks * D / 2))
    return brentq(curvature, 0, 7.5)


def matrix_merge(D, nonnegative):
    d = to_vector(pair(D))

    def curvature(loglam):
        lam = 10**loglam
        if nonnegative:
            x = invert(d, lam)
        else:
            x = np.linalg.solve(AtA + lam * LtL, A.T @ d)
        return float(CubicSpline(y, x[:M])(center, 2))
    return brentq(curvature, 0, 7.5, xtol=1e-3)


merge_rows = []
for D in (2.5, separation):
    row = (D, formula_merge(D), matrix_merge(D, False), matrix_merge(D, True))
    # tolerance in decades of lam: grid spacing and finite frequency band
    assert abs(row[1] - row[2]) < 0.1
    merge_rows.append(row)

# ---------- noisy synthetic data: two peaks, and one broad peak as control ----
rng = np.random.default_rng(12345)
DRAWS = 8
clean_two = to_vector(pair(separation))
clean_one = to_vector(EPS_INF / SCALE
                      + cole_cole(omega, np.exp(center), ALPHA_BROAD))
truth = 0.5 * (cc_density(y - np.log(TAU_FAST), ALPHA)
               + cc_density(y - np.log(TAU_SLOW), ALPHA))
count2 = np.zeros((DRAWS, len(lams)))
count1, chi_all, err = count2.copy(), count2.copy(), count2.copy()
pick2, pick1, summaries = [], [], []
for n in range(DRAWS):
    noise = rng.standard_normal(N)
    xs, chi2 = scan(clean_two + noise)
    assert np.all(np.diff(chi2) > -1e-3)
    rough = np.sum((xs @ L.T) ** 2, axis=1)
    assert np.all(np.diff(rough) <= 1e-6 * rough[:-1] + 1e-9)
    chi_all[n] = chi2
    count2[n] = [len(peaks(x[:M])[0]) for x in xs]
    err[n] = np.linalg.norm(xs[:, :M] - truth, axis=1) / np.linalg.norm(truth)
    pick2.append(select(chi2))
    summaries.append(two_peak_summary(xs[pick2[-1], :M]))
    xs1, chi1 = scan(clean_one + noise)
    count1[n] = [len(peaks(x[:M])[0]) for x in xs1]
    pick1.append(select(chi1))
    if n == 0:
        first_noise, first_xs, first_chi = noise, xs, chi2
rows = np.arange(DRAWS)
chosen2, chosen1 = count2[rows, pick2], count1[rows, pick1]
chosen_err = err[rows, pick2]
summaries = np.array(summaries)

# independent solver on the stacked least-squares problem
d0 = clean_two + first_noise
stack = np.vstack([A, L])
target = np.r_[d0, np.zeros(M)]
x_ref, res_ref = nnls(stack, target, maxiter=20000)
x_own = invert(d0, 1.0)
res_own = np.linalg.norm(stack @ x_own - target)
assert abs(res_own / res_ref - 1) < 1e-6
assert np.max(abs(x_own - x_ref)[:M]) < 1e-3 * x_ref[:M].max()

# splitting, its cause, merging, and the selected compromise
clean_count2 = len(peaks(invert(clean_two, lams[0])[:M])[0])
clean_count1 = len(peaks(invert(clean_one, lams[0])[:M])[0])
assert clean_count2 == 2 and clean_count1 == 1
assert count2[:, 0].mean() > 2.5 and count1[:, 0].mean() > 1.5
assert np.all(count2[:, -1] == 1)
assert np.mean(chosen2 == 2) >= 0.7 and np.mean(chosen1 == 1) >= 0.7
assert chosen_err.mean() < min(err[:, 0].mean(), err[:, -1].mean())
mean_sum, std_sum = np.nanmean(summaries, axis=0), np.nanstd(summaries, axis=0)
assert np.all(abs(np.log(mean_sum[:2] / [TAU_FAST, TAU_SLOW])) < 0.35)
assert np.all(abs(mean_sum[2:] / (SCALE / 2) - 1) < 0.05)

# ---------- effects left out of the model, for rough sample parameters ----------
SIGMA_DC, AREA, THICK, R_CONTACT = 1e-13, 0.2, 0.05, 1.0  # S/cm, cm2, cm, ohm
E_VF, T_VF, TAU_VF, DRIFT, GAIN = 0.08, 220.0, 1e-13, 0.05, 1e-3
eps0_cm = const.epsilon_0 / 100
k_eV = const.k / const.e
T_use = T_VF + E_VF / (k_eV * (center - np.log(TAU_VF)))
slope = -E_VF / (k_eV * (T_use - T_VF) ** 2)
ideal = pair(separation)
conduction = -1j * SIGMA_DC / (eps0_cm * omega) / SCALE
ramp = np.linspace(-0.5, 0.5, len(freq))
drifted = pair(separation, factor=np.exp(slope * DRIFT * ramp))
C_empty = eps0_cm * AREA / THICK
contact = ideal / (1 + 1j * omega * R_CONTACT * C_empty * ideal * SCALE)
effects = {"dc conduction": conduction, "temperature drift": drifted - ideal,
           "contact resistance": contact - ideal, "gain error": GAIN * ideal}
d_real = to_vector(ideal + sum(effects.values())) + first_noise
xs_real, chi_real = scan(d_real)
i_real, i_first = select(chi_real), select(first_chi)

# ---------- printed results ----------
print(f"Strength total {SCALE:.0f}, eps_inf {EPS_INF:.0f}, noise {NOISE:.0f} "
      "(relative permittivity)")
print(f"True times {TAU_FAST:.1e}, {TAU_SLOW:.1e} s; separation "
      f"{separation:.3f} in ln tau = {separation/np.log(10):.3f} decades")
print(f"Cole-Cole exponent: pair {ALPHA}, single broad control {ALPHA_BROAD}")
print(f"Band {freq[0]:.0e} to {freq[-1]:.0e} Hz, {len(freq)} frequencies, N={N}, "
      f"rho={rho:.3f}")
print(f"tau grid {tau[0]:.0e} to {tau[-1]:.0e} s, {M} points, h={h:.4f}")
print(f"Kernel power K2 at k=1, 2, 4: {kernel_power(1.):.3e}, "
      f"{kernel_power(2.):.3e}, {kernel_power(4.):.3e}")
print(f"Noise std of linear g, lam=1e2: formula {noise_a:.5f}, matrix {noise_b:.5f}")
print(f"Noise std of linear g, lam=1e-4: matrix {noise_matrix(1e-4):.3f}; "
      f"true peak height {truth.max():.3f}")
print("Merging log10(lam): D, filter formula, linear matrix, nonnegative matrix")
for row in merge_rows:
    print("  D=%.3f  %.3f  %.3f  %.3f" % row)
print(f"Scan, means over {DRAWS} noise draws:")
print("  lam, chi2, peaks (pair), peaks (single), relative error of g (pair)")
for i, lam in enumerate(lams):
    print(f"  {lam:.0e} {chi_all[:, i].mean():10.1f} {count2[:, i].mean():6.2f} "
          f"{count1[:, i].mean():6.2f} {err[:, i].mean():8.3f}")
print(f"Noise-free peaks at lam={lams[0]:.0e}: pair {clean_count2}, "
      f"single {clean_count1}")
print(f"Allowed chi2 rise {np.sqrt(2*N):.1f}")
print("Selected lam (pair):  ", " ".join(f"{lams[i]:.0e}" for i in pick2))
print("Selected lam (single):", " ".join(f"{lams[i]:.0e}" for i in pick1))
print(f"Draws with right count at selected lam: pair {int(sum(chosen2 == 2))}, "
      f"single {int(sum(chosen1 == 1))} of {DRAWS}")
print(f"Relative error of g at selected lam: {chosen_err.mean():.3f}")
print(f"Recovered times: {mean_sum[0]:.3e} +- {std_sum[0]:.1e} s, "
      f"{mean_sum[1]:.3e} +- {std_sum[1]:.1e} s")
print(f"Recovered strengths: {mean_sum[2]:.0f} +- {std_sum[2]:.0f}, "
      f"{mean_sum[3]:.0f} +- {std_sum[3]:.0f}")
print(f"Rough sample: {SIGMA_DC:.0e} S/cm, {AREA} cm2, {THICK} cm, "
      f"{R_CONTACT} ohm, gain error {GAIN:.1e}")
print(f"Vogel-Fulcher {E_VF} eV, {T_VF:.0f} K, {TAU_VF:.0e} s: T={T_use:.1f} K, "
      f"dln(tau)/dT={slope:.3f} 1/K, drift {DRIFT} K")
for name, change in effects.items():
    print(f"  Largest change by {name}: {SCALE*np.max(abs(change)):.2f} (permittivity)")
for name, xs_, chi_, i in (("ideal", first_xs, first_chi, i_first),
                           ("with all effects", xs_real, chi_real, i_real)):
    g = xs_[i, :M]
    t1, t2, e1, e2 = two_peak_summary(g)
    print(f"First draw, {name}: lam={lams[i]:.0e}, chi2={chi_[i]:.1f}, "
          f"peaks={len(peaks(g)[0])}")
    print(f"  times {t1:.3e}, {t2:.3e} s; strengths {e1:.0f}, {e2:.0f}; "
          f"strength beyond 1 s: {SCALE*h*g[tau > 1.0001].sum():.1f}")
print("OK")
```

Printed output:

```
Strength total 10000, eps_inf 300, noise 20 (relative permittivity)
True times 3.0e-04, 1.0e-02 s; separation 3.507 in ln tau = 1.523 decades
Cole-Cole exponent: pair 0.8, single broad control 0.6
Band 1e-02 to 1e+06 Hz, 81 frequencies, N=162, rho=4.343
tau grid 1e-08 to 1e+02 s, 101 points, h=0.2303
Kernel power K2 at k=1, 2, 4: 8.578e-01, 3.686e-02, 6.884e-05
Noise std of linear g, lam=1e2: formula 0.00408, matrix 0.00417
Noise std of linear g, lam=1e-4: matrix 0.953; true peak height 0.251
Merging log10(lam): D, filter formula, linear matrix, nonnegative matrix
  D=2.500  4.120  4.130  4.131
  D=3.507  5.645  5.651  5.643
Scan, means over 8 noise draws:
  lam, chi2, peaks (pair), peaks (single), relative error of g (pair)
  1e-04      144.3   7.75   8.38    1.350
  1e-03      144.4   7.62   9.00    0.972
  1e-02      144.9   6.88   8.50    0.612
  1e-01      145.7   5.25   7.00    0.330
  1e+00      147.0   2.75   4.00    0.171
  1e+01      149.0   2.12   1.50    0.115
  1e+02      152.7   2.00   1.00    0.114
  1e+03      188.5   2.00   1.00    0.141
  1e+04      565.5   2.00   1.00    0.238
  1e+05     2224.6   2.00   1.00    0.357
  1e+06     4998.3   1.00   1.00    0.431
  1e+07     9957.0   1.00   1.00    0.458
Noise-free peaks at lam=1e-04: pair 2, single 1
Allowed chi2 rise 18.0
Selected lam (pair):   1e+02 1e+02 1e+02 1e+02 1e+02 1e+02 1e+02 1e+02
Selected lam (single): 1e+03 1e+03 1e+03 1e+03 1e+03 1e+03 1e+03 1e+03
Draws with right count at selected lam: pair 8, single 8 of 8
Relative error of g at selected lam: 0.114
Recovered times: 3.170e-04 +- 1.2e-05 s, 9.594e-03 +- 2.7e-04 s
Recovered strengths: 5075 +- 114, 4955 +- 92
Rough sample: 1e-13 S/cm, 0.2 cm2, 0.05 cm, 1.0 ohm, gain error 1.0e-03
Vogel-Fulcher 0.08 eV, 220 K, 1e-13 s: T=259.4 K, dln(tau)/dT=-0.599 1/K, drift 0.05 K
  Largest change by dc conduction: 17.98 (permittivity)
  Largest change by temperature drift: 6.03 (permittivity)
  Largest change by contact resistance: 0.21 (permittivity)
  Largest change by gain error: 10.30 (permittivity)
First draw, ideal: lam=1e+02, chi2=139.9, peaks=2
  times 3.300e-04, 9.746e-03 s; strengths 5090, 4896; strength beyond 1 s: 23.6
First draw, with all effects: lam=1e+02, chi2=140.6, peaks=2
  times 3.291e-04, 9.771e-03 s; strengths 5096, 4938; strength beyond 1 s: 63.6
OK
```
